**Storage time of a long-base diode: diffusion solution against charge control**

For a sudden reversal from forward current density J_F to constant reverse current density J_R, diffusion gives erf(√(t_s/τ)) = J_F/(J_F + J_R), while charge control gives t_cc = τ ln(1 + J_F/J_R). Here τ is the hole lifetime, t_s the time at which the excess hole density at the junction edge reaches zero, and t_cc the time at which the total stored charge would reach zero. For equal currents the output shows t_s = 0.2275τ and t_cc = 0.6931τ.

The program solves the hole transport equation by finite volumes and asserts that the storage time agrees with the diffusion law within 0.5% at three current ratios. It also asserts the charge and profile left at t_s, and the negative edge density that zero total charge would require. In the silicon example, with a 10 µs lifetime, the two laws give 2.275 µs and 6.931 µs. With finite base width, finite injection, emitter loss and depletion charge included, the simulated junction reaches zero volts at 2.83 µs, which the program asserts lies between the two laws. This model leaves out recombination inside the emitter, which would shorten the time, and the spill-over of holes into the n side of the depletion layer, which would lengthen it, so the last digits hold for the model and not for a real diode. It further asserts that depletion charge lengthens the time in silicon, and that the time is longer still with the 4H-SiC values.

## Numerical verification

```python
"""Storage time of a long-base p+n diode switched from forward current density
J_F to constant reverse current density J_R.
Results under test (tau = hole lifetime, t_s = time when the excess hole
density at the junction edge reaches zero):
    diffusion:      erf(sqrt(t_s/tau)) = J_F/(J_F+J_R)
    charge control: t_cc = tau*ln(1+J_F/J_R)   (time of zero total charge)
The independent road is a finite-volume solution of the transport equation.
Lengths are in cm, densities in cm^-3, current densities in A/cm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfinv

q = const.e
T = 300.0
VT = const.k * T / q
eps0 = const.epsilon_0 / 100.0          # F/cm

# rough typical values
silicon = dict(mu_p=420.0, mu_n=1200.0, eps=11.7 * eps0, ni=1e10)
carbide = dict(mu_p=100.0, mu_n=900.0, eps=9.7 * eps0, ni=1e-8)
N_D, N_A = 1e16, 1e19                    # base and emitter doping
tau = 10e-6                              # s
J_F = 0.1                                # A/cm^2
base_width = 500e-4                      # cm
area = 0.01                              # cm^2
emitter_width, emitter_D, gap_narrowing = 10e-4, 3.0, 0.06   # cm, cm^2/s, eV
E_crit = 4e5                             # V/cm, rough breakdown field
IDEAL = 1e30                             # transport doping for low injection


def built_in(mat):
    return VT * np.log(N_A * N_D / mat["ni"]**2)


def transient(mat, J_R, dt_rel=5e-4, doping=IDEAL, width=None, leak=0.0,
              depletion=False, watch="edge"):
    """Return (time/tau, x, hole profile) when the watched quantity is zero.

    watch: 'edge' = hole density at the junction edge, 'charge' = total holes.
    With depletion=True the junction voltage is watched instead.
    leak: velocity of electron loss into the emitter, in cm/s.
    """
    Dp, Dn = mat["mu_p"] * VT, mat["mu_n"] * VT
    L = np.sqrt(Dp * tau)
    width = 10 * L if width is None else width
    cells = int(round(80 * width / L))
    h = width / cells
    x = np.linspace(0.0, width, cells + 1)
    vol = np.full(cells + 1, h)
    vol[0] = vol[-1] = h / 2

    def solve(p, J, inv_dt):
        """Columns: evolution of the old profile, response to unit influx."""
        pf = 0.5 * (p[1:] + p[:-1])
        nf = doping + pf
        Da = (nf + pf) * Dn * Dp / (nf * Dn + pf * Dp)
        v = (J / q) * Dp / (nf * Dn + pf * Dp)
        left, right = Da / h + v / 2, -Da / h + v / 2
        ab = np.zeros((3, cells + 1))
        ab[1] = vol * (inv_dt + 1 / tau)
        ab[1, :-1] += left
        ab[1, 1:] -= right
        ab[1, 0] += leak
        ab[0, 1:] = right
        ab[2, :-1] = -left
        ab[1, -1], ab[2, -2] = 1.0, 0.0      # ohmic contact: no excess holes
        rhs = np.zeros((cells + 1, 2))
        rhs[:-1, 0] = (vol * p * inv_dt)[:-1]
        rhs[0, 1] = 1.0
        return solve_banded((1, 1), ab, rhs)

    p = np.zeros(cells + 1)
    for _ in range(60):                      # forward steady state
        p = solve(p, J_F, 0.0)[:, 1] * J_F / q

    Vbi, pn0 = built_in(mat), mat["ni"]**2 / N_D

    def junction_charge(V):
        return -np.sqrt(2 * q * mat["eps"] * N_D * (Vbi - V))

    def monitor(profile, V):
        if depletion:
            return V
        return profile[0] if watch == "edge" else float(np.dot(vol, profile))

    V = VT * np.log1p(p[0] / pn0)
    dt = dt_rel * tau
    old = monitor(p, V)
    for step in range(1, 20001):
        both = solve(p, -J_R, 1 / dt)
        if depletion:
            Q_old = junction_charge(V)

            def influx(U):
                return (-J_R - (junction_charge(U) - Q_old) / dt) / q

            def mismatch(U):
                return pn0 * np.expm1(U / VT) - both[0, 0] - both[0, 1] * influx(U)

            V = brentq(mismatch, -5.0, V + 0.01)
            new_p = both[:, 0] + both[:, 1] * influx(V)
        else:
            new_p = both[:, 0] - both[:, 1] * J_R / q
        new = monitor(new_p, V)
        if new <= 0:
            f = old / (old - new)
            return (step - 1 + f) * dt_rel, x, p + f * (new_p - p)
        p, old = new_p, new
    raise RuntimeError("no zero crossing")


def diffusion_law(ratio):                    # ratio = J_R/J_F
    return erfinv(1 / (1 + ratio))**2


def control_law(ratio):
    return np.log(1 + 1 / ratio)


Dp = silicon["mu_p"] * VT
L = np.sqrt(Dp * tau)
p0 = J_F * L / (q * Dp)
ts, tcc = diffusion_law(1.0), control_law(1.0)

# kernel integral of the edge response
for s in (0.1, ts, 1.5):
    value = quad(lambda u: np.exp(-u) / np.sqrt(np.pi * u), 0, s)[0]
    assert abs(value - erf(np.sqrt(s))) < 1e-6

# storage time from the transport equation at three current ratios
simulated = {}
for ratio, step_size in ((0.5, 5e-4), (1.0, 5e-4), (4.0, 5e-5)):
    simulated[ratio] = transient(silicon, ratio * J_F, step_size)
    assert abs(simulated[ratio][0] / diffusion_law(ratio) - 1) < 5e-3

# charge and profile left at the end of storage
_, x, prof = simulated[1.0]
left_sim = q * np.trapezoid(prof, x) / (J_F * tau) if hasattr(np, "trapezoid") \
    else q * np.trapz(prof, x) / (J_F * tau)
left_formula = 2 * np.exp(-ts) - 1
assert abs(left_sim - left_formula) < 3e-3


def residual(X):
    a, b = X / (2 * np.sqrt(ts)), np.sqrt(ts)
    return np.exp(-X) - (np.exp(-X) * erfc(a - b) - np.exp(X) * erfc(a + b))


assert np.max(np.abs(prof / p0 - residual(x / L))) < 3e-3
X_fine = np.linspace(0, 5, 5001)
peak = int(np.argmax(residual(X_fine)))

# zero total charge comes at the charge-control time, with a negative edge density
t_zero, _, prof_zero = transient(silicon, J_F, watch="charge")
edge_zero = 1 - 2 * erf(np.sqrt(tcc))
assert abs(t_zero / tcc - 1) < 5e-3
assert abs(prof_zero[0] / p0 - edge_zero) < 5e-3 and edge_zero < 0

# neglected effects, one at a time and together
leak = emitter_D * N_D / (N_A * emitter_width) * np.exp(gap_narrowing / VT)
t_width = transient(silicon, J_F, width=base_width)[0]
t_inject = transient(silicon, J_F, doping=N_D)[0]
t_leak = transient(silicon, J_F, leak=leak)[0]
t_depl = transient(silicon, J_F, depletion=True)[0]
t_all = transient(silicon, J_F, doping=N_D, width=base_width, leak=leak,
                  depletion=True)[0]
t_sic = transient(carbide, J_F, depletion=True)[0]
assert ts < t_all < tcc
assert t_depl > simulated[1.0][0] and t_sic > t_depl
D_sic = carbide["mu_p"] * VT
p0_sic = J_F * np.sqrt(D_sic * tau) / (q * D_sic)
V_break = silicon["eps"] * E_crit**2 / (2 * q * N_D)

us = tau * 1e6
print("GENERAL RESULTS, equal currents")
print(f"erfinv(1/2) = {erfinv(0.5):.6f}")
print(f"diffusion t_s/tau = {ts:.6f}")
print(f"charge control t_cc/tau = {tcc:.6f}")
print(f"ratio t_cc/t_s = {tcc / ts:.3f}")
print(f"simulated t_s/tau = {simulated[1.0][0]:.5f}")
print(f"simulated time of zero charge /tau = {t_zero:.5f}")
print(f"charge left at t_s, formula = {left_formula:.4f} of Q_0")
print(f"charge left at t_s, simulated = {left_sim:.4f} of Q_0")
print(f"edge density at t_cc, formula = {edge_zero:.4f} p_0")
print(f"edge density at t_cc, simulated = {prof_zero[0] / p0:.4f} p_0")
print(f"residual profile peak = {residual(X_fine)[peak]:.4f} p_0")
print(f"residual profile peak position = {X_fine[peak]:.3f} L")
print("OTHER RATIOS J_R/J_F: diffusion, simulated, charge control (t/tau)")
for ratio in (0.5, 4.0):
    print(f"  {ratio:.1f}: {diffusion_law(ratio):.5f}, "
          f"{simulated[ratio][0]:.5f}, {control_law(ratio):.5f}")
print("SILICON EXAMPLE, inputs")
print(f"T = {T:.0f} K, kT/q = {VT * 1e3:.3f} mV")
print(f"base doping = {N_D:.1e} cm^-3, emitter doping = {N_A:.1e} cm^-3")
print(f"hole mobility = {silicon['mu_p']:.0f} cm2/Vs")
print(f"electron mobility = {silicon['mu_n']:.0f} cm2/Vs")
print(f"lifetime = {us:.1f} us, base width = {base_width * 1e4:.0f} um")
print(f"J_F = J_R = {J_F:.2f} A/cm2, area = {area * 100:.1f} mm2")
print(f"current = {J_F * area * 1e3:.2f} mA")
print("SILICON EXAMPLE, results")
print(f"D = {Dp:.3f} cm2/s, L = {L * 1e4:.1f} um")
print(f"base width / L = {base_width / L:.2f}")
print(f"p_0 = {p0:.3e} cm^-3, p_0/N_D = {p0 / N_D:.4f}")
print(f"stored charge J_F*tau = {J_F * tau * 1e6:.3f} uC/cm2")
print(f"charge left at t_s = {left_formula * J_F * tau * 1e6:.3f} uC/cm2")
print(f"diffusion storage time = {ts * us:.3f} us")
print(f"charge-control storage time = {tcc * us:.3f} us")
print(f"lifetime inferred from t_s by charge control = {ts * us / tcc:.3f} us")
print("NEGLECTED EFFECTS, simulated storage time (us)")
print(f"  none = {simulated[1.0][0] * us:.3f}")
print(f"  finite base width = {t_width * us:.3f}")
print(f"  finite injection = {t_inject * us:.3f}")
print(f"  emitter loss = {t_leak * us:.3f} (loss velocity {leak:.1f} cm/s)")
print(f"  depletion charge, to zero volts = {t_depl * us:.3f}")
print(f"  all together, to zero volts = {t_all * us:.3f}")
print(f"emitter: width {emitter_width * 1e4:.0f} um, D {emitter_D:.1f} cm2/s, "
      f"gap narrowing {gap_narrowing:.2f} eV")
print(f"silicon built-in voltage = {built_in(silicon):.3f} V")
print(f"rough breakdown voltage = {V_break:.0f} V at {E_crit / 1e6:.1f} MV/cm")
print("4H-SiC COMPARISON, same doping, lifetime and current")
print(f"hole mobility = {carbide['mu_p']:.0f} cm2/Vs, p_0/N_D = {p0_sic / N_D:.3f}")
print(f"built-in voltage, all dopants ionized = {built_in(carbide):.3f} V")
print(f"time to zero volts with depletion charge = {t_sic * us:.3f} us")
print("all good")
```

It prints:

```
GENERAL RESULTS, equal currents
erfinv(1/2) = 0.476936
diffusion t_s/tau = 0.227468
charge control t_cc/tau = 0.693147
ratio t_cc/t_s = 3.047
simulated t_s/tau = 0.22767
simulated time of zero charge /tau = 0.69323
charge left at t_s, formula = 0.5931 of Q_0
charge left at t_s, simulated = 0.5928 of Q_0
edge density at t_cc, formula = -0.5219 p_0
edge density at t_cc, simulated = -0.5218 p_0
residual profile peak = 0.3165 p_0
residual profile peak position = 0.746 L
OTHER RATIOS J_R/J_F: diffusion, simulated, charge control (t/tau)
  0.5: 0.46795, 0.46821, 1.09861
  4.0: 0.03209, 0.03213, 0.22314
SILICON EXAMPLE, inputs
T = 300 K, kT/q = 25.852 mV
base doping = 1.0e+16 cm^-3, emitter doping = 1.0e+19 cm^-3
hole mobility = 420 cm2/Vs
electron mobility = 1200 cm2/Vs
lifetime = 10.0 us, base width = 500 um
J_F = J_R = 0.10 A/cm2, area = 1.0 mm2
current = 1.00 mA
SILICON EXAMPLE, results
D = 10.858 cm2/s, L = 104.2 um
base width / L = 4.80
p_0 = 5.990e+14 cm^-3, p_0/N_D = 0.0599
stored charge J_F*tau = 1.000 uC/cm2
charge left at t_s = 0.593 uC/cm2
diffusion storage time = 2.275 us
charge-control storage time = 6.931 us
lifetime inferred from t_s by charge control = 3.282 us
NEGLECTED EFFECTS, simulated storage time (us)
  none = 2.277
  finite base width = 2.276
  finite injection = 2.266
  emitter loss = 2.187 (loss velocity 30.6 cm/s)
  depletion charge, to zero volts = 2.933
  all together, to zero volts = 2.831
emitter: width 10 um, D 3.0 cm2/s, gap narrowing 0.06 eV
silicon built-in voltage = 0.893 V
rough breakdown voltage = 52 V at 0.4 MV/cm
4H-SiC COMPARISON, same doping, lifetime and current
hole mobility = 100 cm2/Vs, p_0/N_D = 0.123
built-in voltage, all dopants ionized = 3.036 V
time to zero volts with depletion charge = 3.649 us
all good
```
